# Unfolding defect supercell states: spectral weights and their sum rule: test program

```python
"""Spectral weights for unfolding a defect supercell state.

Result under test: a normalised supercell state psi with Bloch vector K has weight
    W(k_i) = sum_g |C(G_i + g)|^2
on the primitive-cell wavevector k_i = K + G_i, and the sum of W over the
N = |det M| distinct wavevectors folding to K is one.
  M   : integer matrix, supercell vectors = M @ primitive vectors (rows)
  C   : plane-wave coefficients of psi, orthonormal basis
  G_i : supercell reciprocal vectors, distinct modulo primitive ones (g)
Lengths are in nm and energies in eV. The crystal is a local empirical
pseudopotential model with rough silicon-like parameters; the defect is an
extra Gaussian well on one atom.
"""
import numpy as np
from scipy import constants as const
from scipy.interpolate import PchipInterpolator
from scipy.linalg import eigh

KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
LATTICE = 0.54            # cubic lattice constant, nm
CUTOFF = 60.0             # plane-wave cutoff, eV
DEPTH = 5.0               # depth of the defect well, eV
WIDTH = 0.10              # Gaussian width of the defect well, nm
PRIM = LATTICE / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
TAU = LATTICE / 4 * np.ones(3)
FORM_Q2 = np.array([0.0, 3.0, 8.0, 11.0, 16.0])     # (2 pi/a)^2
FORM_V = np.array([-8.0, -2.9, 0.5, 1.1, 0.0])      # eV, rough values
form_curve = PchipInterpolator(np.sqrt(FORM_Q2), FORM_V)


def reciprocal(cell):
    return 2 * np.pi * np.linalg.inv(cell).T


def form_factor(q):
    x = q * LATTICE / (2 * np.pi)
    return np.where(x < 4, form_curve(np.minimum(x, 4.0)), 0.0)


def folding(M):
    """Distinct G_i (fractions of primitive reciprocal vectors) and distinct
    primitive translations (integers), both found by enumeration."""
    size = int(round(abs(np.linalg.det(M))))
    scaled_inverse = np.rint(size * np.linalg.inv(M)).astype(int)
    trial = np.indices((size,) * 3).reshape(3, -1).T
    keys = np.unique((trial @ scaled_inverse.T) % size, axis=0)
    _, first = np.unique((trial @ scaled_inverse) % size, axis=0,
                         return_index=True)
    return keys / size, trial[first]


def plane_waves(cell, k, cutoff):
    reach = np.sqrt(cutoff / KINETIC) + np.linalg.norm(k)
    top = (np.linalg.norm(cell, axis=1) * reach / (2 * np.pi)).astype(int) + 1
    trial = np.indices(tuple(2 * top + 1)).reshape(3, -1).T - top
    energy = KINETIC * ((k + trial @ reciprocal(cell))**2).sum(1)
    return trial[energy < cutoff], energy[energy < cutoff]


def hamiltonian(cell, atoms, k, cutoff, depth):
    """Plane-wave matrix; the defect well sits on atoms[0]."""
    waves, kinetic = plane_waves(cell, k, cutoff)
    span = 2 * abs(waves).max()
    table = np.indices((2 * span + 1,) * 3).reshape(3, -1).T - span
    G = table @ reciprocal(cell)
    q = np.linalg.norm(G, axis=1)
    potential = form_factor(q) * np.exp(-1j * G @ atoms.T).mean(1)
    volume = abs(np.linalg.det(cell))
    well = depth * (2 * np.pi)**1.5 * WIDTH**3 / volume
    potential = potential - (well * np.exp(-(q * WIDTH)**2 / 2)
                             * np.exp(-1j * G @ atoms[0]))
    potential = potential.reshape((2 * span + 1,) * 3)
    d = waves[:, None, :] - waves[None, :, :] + span
    H = potential[d[..., 0], d[..., 1], d[..., 2]]
    H[np.diag_indices(len(waves))] += kinetic
    return waves, H


def unfold(M, waves, coeff):
    """Plane-wave formula: array of weights [wavevector, state]."""
    size = int(round(abs(np.linalg.det(M))))
    scaled_inverse = np.rint(size * np.linalg.inv(M)).astype(int)
    radix = np.array([size**2, size, 1])
    codes = np.rint(folding(M)[0] * size).astype(int) @ radix
    label = np.searchsorted(codes, ((waves @ scaled_inverse.T) % size) @ radix)
    return np.array([(abs(coeff[label == i])**2).sum(0) for i in range(size)])


def crystal_atoms(M):
    R = folding(M)[1] @ PRIM
    return np.concatenate([R, R + TAU])


def star_norm(fractions):
    """Smallest |k+g|^2 in (2 pi/a)^2: Gamma 0, L 0.75, X 1."""
    shifts = np.indices((5, 5, 5)).reshape(3, -1).T - 2
    k = (fractions[:, None, :] + shifts[None]) @ reciprocal(PRIM)
    return ((k * LATTICE / (2 * np.pi))**2).sum(-1).min(1)


def edge_state(M, atoms, cutoff=CUTOFF, depth=DEPTH):
    """Lowest level above the filled ones at K = 0: energy, degeneracy and
    weights averaged over the level."""
    filled = 2 * len(atoms)
    waves, H = hamiltonian(M @ PRIM, atoms, np.zeros(3), cutoff, depth)
    E, C = eigh(H, subset_by_index=(filled - 4, filled + 12))
    level = abs(E - E[4]) < 1e-6
    return E[4], int(level.sum()), unfold(M, waves, C[:, level]).mean(1)


# ---- counting and character orthogonality, also for skewed supercells
CUBE64 = 2 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
M8 = 2 * np.eye(3, dtype=int)
for M in (M8, CUBE64, np.array([[2, 1, 0], [0, 2, 1], [1, 0, 1]]),
          np.array([[1, 2, 0], [-1, 1, 3], [2, 0, 1]])):
    size = int(round(abs(np.linalg.det(M))))
    f, l = folding(M)
    assert len(f) == size and len(l) == size
    phase = np.exp(2j * np.pi * f @ l.T)
    assert np.allclose(phase @ phase.conj().T / size, np.eye(size), atol=1e-10)

fractions, translations = folding(M8)
N = len(fractions)
cell8 = M8 @ PRIM
atoms8 = crystal_atoms(M8)
basis2 = np.array([np.zeros(3), TAU])
FILLED = 2 * len(atoms8)

# ---- general K: plane-wave formula against two other roads
K_frac = np.array([0.13, 0.21, 0.07])
K = K_frac @ reciprocal(cell8)
waves, H = hamiltonian(cell8, atoms8, K, CUTOFF, DEPTH)
assert np.allclose(H, H.conj().T, atol=1e-10)
E, C = eigh(H)
W = unfold(M8, waves, C)

# road one: average of explicit real-space translations
grid = 16
assert abs(waves).max() < grid // 2
translation_error = 0.0
translation_sum_error = 0.0
for state in (0, FILLED - 1, FILLED, FILLED + 3):
    box = np.zeros((grid,) * 3, complex)
    box[tuple((waves % grid).T)] = C[:, state]
    u = np.fft.ifftn(box) * grid**3
    direct = np.zeros(N, complex)
    for l in translations:
        moved = np.roll(u, tuple(-l * grid // 2), axis=(0, 1, 2))
        direct += (np.exp(-2j * np.pi * fractions @ l)
                   * np.mean(u.conj() * moved) / N)
    translation_error = max(translation_error, abs(direct - W[:, state]).max())
    translation_sum_error = max(translation_sum_error, abs(direct.sum() - 1))
assert translation_error < 1e-10 and translation_sum_error < 1e-10

# road two: projection on separately diagonalised primitive-cell bands
row = {tuple(n): i for i, n in enumerate(waves)}
band_error = 0.0
band_sums = {4: 0.0, 8: 0.0, 20: 0.0}
basis_sizes = []
for i, f in enumerate(fractions):
    k = K + f @ reciprocal(PRIM)
    g, Hp = hamiltonian(PRIM, basis2, k, CUTOFF, 0.0)
    _, D = eigh(Hp)
    index = [row[tuple(n)] for n in np.rint((f + g) @ M8.T).astype(int)]
    overlap2 = abs(D.conj().T @ C[index, FILLED])**2
    band_error = max(band_error, abs(overlap2.sum() - W[i, FILLED]))
    for count in band_sums:
        band_sums[count] += overlap2[:count].sum()
    basis_sizes.append(len(g))
assert band_error < 1e-10
assert band_sums[4] < band_sums[8] < band_sums[20] < 1 - 1e-8
# the other sum rule: all states at one k count the primitive basis there
assert np.allclose(W.sum(1), basis_sizes, atol=1e-8)

# ---- perfect crystal: level weights are integers found from primitive bands
waves0, H0 = hamiltonian(cell8, atoms8, np.zeros(3), CUTOFF, 0.0)
E0, C0 = eigh(H0)
W0 = unfold(M8, waves0, C0)
primitive = [eigh(hamiltonian(PRIM, basis2, f @ reciprocal(PRIM), CUTOFF,
                              0.0)[1], eigvals_only=True) for f in fractions]
for e in E0[:60]:
    for i in range(N):
        count = (abs(primitive[i] - e) < 1e-6).sum()
        assert abs(W0[i, abs(E0 - e) < 1e-6].sum() - count) < 1e-6

# ---- level shared by several k_i: single weights depend on the chosen basis
level = np.flatnonzero(abs(E0 - E0[FILLED]) < 1e-6)
assert len(level) > 1
rng = np.random.default_rng(7)
mix = np.linalg.qr(rng.normal(size=(len(level),) * 2))[0]
W_mixed = unfold(M8, waves0, C0[:, level] @ mix)
assert abs(W_mixed - W0[:, level]).max() > 1e-3
assert np.allclose(W_mixed.sum(1), W0[:, level].sum(1), atol=1e-10)

# ---- worked example at K = 0
star = star_norm(fractions)
names = {0.0: "Gamma", 0.75: "L", 1.0: "X"}
is_X, is_L, is_G = abs(star - 1) < 1e-6, abs(star - .75) < 1e-6, star < 1e-6
assert (is_G.sum(), is_X.sum(), is_L.sum()) == (1, 3, 4)
vbm = primitive[int(np.flatnonzero(is_G)[0])][3]
path = [np.array([t, t, 0]) / 2 for t in np.linspace(0, 1, 21)]
delta = [eigh(hamiltonian(PRIM, basis2, p @ reciprocal(PRIM), CUTOFF, 0.0)[1],
              eigvals_only=True)[4] for p in path]
gap = min(delta) - vbm
assert gap > 0
E_perfect, deg_perfect, w_perfect = edge_state(M8, atoms8, depth=0.0)
E_def, deg_def, w_def = edge_state(M8, atoms8)
assert abs(w_perfect[is_X].sum() - 1) < 1e-8      # pure X without the defect
assert w_def[~is_X].sum() > 1e-3                  # the defect mixes in others
assert np.ptp(w_def[is_X]) < 1e-7 and np.ptp(w_def[is_L]) < 1e-7
assert abs(w_def.sum() - 1) < 1e-10

# ---- non-orthogonal pseudo-waves: overlap S = 1 + s |beta><beta|
waves_d, H_d = hamiltonian(cell8, atoms8, np.zeros(3), CUTOFF, DEPTH)
G_d = waves_d @ reciprocal(cell8)
beta = np.exp(-(G_d**2).sum(1) * WIDTH**2 / 2)
beta /= np.linalg.norm(beta)
strength = 0.5
_, C_s = eigh(H_d, np.eye(len(beta)) + strength * np.outer(beta, beta))
C_s = C_s[:, :40]
plain_sum = unfold(M8, waves_d, C_s).sum(0)
restored = C_s + (np.sqrt(1 + strength) - 1) * np.outer(beta, beta @ C_s)
assert plain_sum.min() < 0.99
assert np.allclose(unfold(M8, waves_d, restored).sum(0), 1, atol=1e-9)

# ---- sizes of effects left out of the example
E_cut, _, w_cut = edge_state(M8, atoms8, cutoff=100.0)
vbm_cut = eigh(hamiltonian(PRIM, basis2, np.zeros(3), 100.0, 0.0)[1],
               eigvals_only=True)[3]
E_deep, _, w_deep = edge_state(M8, atoms8, depth=1.2 * DEPTH)

shift = 0.01
frac = atoms8 @ np.linalg.inv(cell8)
near = (frac - np.rint(frac)) @ cell8
distance = np.linalg.norm(near, axis=1)
shell = abs(distance - np.sqrt(3) / 4 * LATTICE) < 1e-6
assert shell.sum() == 4
relaxed = atoms8.copy()
relaxed[shell] += shift * near[shell] / distance[shell][:, None]
E_rel, _, w_rel = edge_state(M8, relaxed)

thermal_rms = 0.008
thermal = np.array([edge_state(M8, atoms8 + thermal_rms
                               * rng.normal(size=atoms8.shape))[2]
                    for _ in range(8)])
assert np.allclose(thermal.sum(1), 1, atol=1e-10)

f64 = folding(CUBE64)[0]
E_64, deg_64, w_64 = edge_state(CUBE64, crystal_atoms(CUBE64))
star64 = star_norm(f64)
assert abs(w_64.sum() - 1) < 1e-10


def star_total(weights, norms, value):
    return weights[abs(norms - value) < 1e-6].sum()


print(f"lattice constant a = {LATTICE:.2f} nm, cutoff = {CUTOFF:.0f} eV")
print("form factors at q^2 = 0,3,8,11,16 (2pi/a)^2:", FORM_V, "eV")
print(f"defect well: depth {DEPTH:.1f} eV, Gaussian width {WIDTH:.2f} nm")
print(f"supercell: {len(atoms8)} atoms, N = {N}, filled levels = {FILLED}")
print(f"plane waves in supercell at K=0: {len(waves_d)}")
print(f"perfect crystal: indirect gap on Gamma-X line = {gap:.3f} eV")
print("energies below are from the perfect valence-band top")
print(f"perfect cell, level above filled: {E_perfect - vbm:.4f} eV, "
      f"degeneracy {deg_perfect}")
print(f"  its mean total weight on X = {w_perfect[is_X].sum():.6f}")
print(f"defect cell, level above filled: {E_def - vbm:.4f} eV, "
      f"degeneracy {deg_def}")
for f, s, w in zip(fractions, star, w_def):
    print(f"  k = {f} (b1,b2,b3) {names[round(float(s), 2)]:5s} W = {w:.6f}")
print(f"  totals: Gamma {w_def[is_G].sum():.6f}, X {w_def[is_X].sum():.6f}, "
      f"L {w_def[is_L].sum():.6f}")
print(f"  sum of the eight weights = {w_def.sum():.10f}")
print("general K (fractions of supercell reciprocal vectors):", K_frac)
print(f"  formula vs translations, largest difference {translation_error:.1e}")
print(f"  formula vs primitive bands, largest difference {band_error:.1e}")
for count, total in band_sums.items():
    print(f"  weight sum with only {count} bands per k = {total:.6f}")
print("  primitive basis sizes at the 8 k:", basis_sizes)
print(f"non-orthogonal test, overlap strength {strength:.1f}:")
print(f"  smallest plain coefficient sum = {plain_sum.min():.4f}")
print("effects left out (level energy; total weight on X, L, Gamma):")
for name, energy, w in (("cutoff 100 eV", E_cut - vbm_cut, w_cut),
                        ("well 20% deeper", E_deep - vbm, w_deep),
                        (f"neighbours out {shift} nm", E_rel - vbm, w_rel)):
    print(f"  {name}: {energy:.4f} eV; {w[is_X].sum():.4f}, "
          f"{w[is_L].sum():.4f}, {w[is_G].sum():.4f}")
thermal_X = thermal[:, is_X].sum(1)
print(f"  random shifts, rms {thermal_rms} nm per axis (rough Si size at 300 K), 8 snapshots:")
print(f"    X weight mean {thermal_X.mean():.4f}, spread {thermal_X.std():.4f}")
print(f"  64-atom cell, N = {len(f64)}: level {E_64 - vbm:.4f} eV, "
      f"degeneracy {deg_64}")
for value, name in ((0, "Gamma"), (.25, "6 midway Gamma-X"), (.5, "12 (1/2,1/2,0)"),
                    (.75, "4 L"), (1, "3 X"), (1.25, "6 W")):
    print(f"    weight on {name}: {star_total(w_64, star64, value):.4f}")
print(f"    sum of the {len(f64)} weights = {w_64.sum():.10f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
lattice constant a = 0.54 nm, cutoff = 60 eV
form factors at q^2 = 0,3,8,11,16 (2pi/a)^2: [-8.  -2.9  0.5  1.1  0. ] eV
defect well: depth 5.0 eV, Gaussian width 0.10 nm
supercell: 16 atoms, N = 8, filled levels = 32
plane waves in supercell at K=0: 331
perfect crystal: indirect gap on Gamma-X line = 0.796 eV
energies below are from the perfect valence-band top
perfect cell, level above filled: 0.9203 eV, degeneracy 6
  its mean total weight on X = 1.000000
defect cell, level above filled: 0.5600 eV, degeneracy 1
  k = [0. 0. 0.] (b1,b2,b3) Gamma W = 0.013177
  k = [0.  0.  0.5] (b1,b2,b3) L     W = 0.035535
  k = [0.  0.5 0. ] (b1,b2,b3) L     W = 0.035535
  k = [0.  0.5 0.5] (b1,b2,b3) X     W = 0.281561
  k = [0.5 0.  0. ] (b1,b2,b3) L     W = 0.035535
  k = [0.5 0.  0.5] (b1,b2,b3) X     W = 0.281561
  k = [0.5 0.5 0. ] (b1,b2,b3) X     W = 0.281561
  k = [0.5 0.5 0.5] (b1,b2,b3) L     W = 0.035535
  totals: Gamma 0.013177, X 0.844682, L 0.142141
  sum of the eight weights = 1.0000000000
general K (fractions of supercell reciprocal vectors): [0.13 0.21 0.07]
  formula vs translations, largest difference 2.5e-16
  formula vs primitive bands, largest difference 8.9e-16
  weight sum with only 4 bands per k = 0.004619
  weight sum with only 8 bands per k = 0.997763
  weight sum with only 20 bands per k = 0.999937
  primitive basis sizes at the 8 k: [47, 39, 40, 40, 39, 40, 40, 40]
non-orthogonal test, overlap strength 0.5:
  smallest plain coefficient sum = 0.8338
effects left out (level energy; total weight on X, L, Gamma):
  cutoff 100 eV: 0.5211 eV; 0.8102, 0.1758, 0.0139
  well 20% deeper: 0.4452 eV; 0.7808, 0.1988, 0.0204
  neighbours out 0.01 nm: 0.3239 eV; 0.8426, 0.1484, 0.0091
  random shifts, rms 0.008 nm per axis (rough Si size at 300 K), 8 snapshots:
    X weight mean 0.7750, spread 0.2317
  64-atom cell, N = 32: level 0.8325 eV, degeneracy 3
    weight on Gamma: 0.0008
    weight on 6 midway Gamma-X: 0.0207
    weight on 12 (1/2,1/2,0): 0.0044
    weight on 4 L: 0.0046
    weight on 3 X: 0.9683
    weight on 6 W: 0.0013
    sum of the 32 weights = 1.0000000000
ALL CHECKS PASSED
```
